# Conservative Joule heating in a finite-volume model of filament switching

## What fails at a conductivity jump

A simulated filament can receive far more heat than its electrodes supply. Consider a conducting filament interrupted by a plug of lower conductivity. If the heat is computed as \(\sigma|\nabla\phi|^2\), with the gradient at each cell centre taken by central differences, a conductivity ratio of 100 and cells 1 nm high give a total heat of 1.87 times current times voltage. At a ratio of \(10^4\) the factor is 78. The potentials are correct in both cases; the fault lies in how the heat is formed from them.

The geometry is a film 32 nm thick between two flat electrodes. On its axis stands a filament of radius 10 nm, made of two caps, each 6 nm long, and a 20 nm plug between them. Poorly conducting oxide surrounds it out to an insulated wall at 150 nm. The caps have \(\sigma=10^5\) S/m and the oxide \(10^{-2}\) S/m. Cells are rings in \((r,z)\), and every material boundary lies on cell faces.

## Face currents

In a stationary ohmic conductor \(\nabla\cdot(\sigma\nabla\phi)=0\). The lower electrode is at \(\phi=0\) and the upper one at \(V\). Integrated over a cell, the equation says that the currents leaving through its faces add to zero.

Let a face separate cells \(a\) and \(b\), and let \(\phi_f\) be the potential on it. The same current crosses both half cells:

\[
I_f=\frac{\phi_a-\phi_f}{R_a}=\frac{\phi_f-\phi_b}{R_b}.
\]

Writing \(\phi_a-\phi_f=R_aI_f\) and \(\phi_f-\phi_b=R_bI_f\) and adding removes \(\phi_f\):

\[
I_f=G_f(\phi_a-\phi_b),\qquad G_f=\frac1{R_a+R_b}.
\]

For an axial face of area \(A\), each half resistance is \((\Delta z/2)/(\sigma A)\). For a radial face at \(r_f\) it is \((\Delta r/2)/(2\pi r_f\Delta z\,\sigma)\). Each half uses its own cell's \(\sigma\). A cell touching an electrode is joined to it by its half-cell conductance, called \(g_i^B\) at the bottom and \(g_i^T\) at the top; these are zero for all other cells.

## The power identity

The heat released at a face is \(P_f=I_f(\phi_a-\phi_b)\). To see what it adds up to, take any trial potentials, solved or not, and define the unbalanced outflow of cell \(i\):

\[
r_i=\sum_jG_{ij}(\phi_i-\phi_j)+g_i^B\phi_i-g_i^T(V-\phi_i).
\]

Multiply by \(\phi_i\) and sum over cells. An interior face appears twice, once from each side, and its two terms combine:

\[
G_f\phi_a(\phi_a-\phi_b)+G_f\phi_b(\phi_b-\phi_a)=G_f(\phi_a-\phi_b)^2=P_f .
\]

Therefore

\[
\sum_i\phi_ir_i=\sum_{\rm int}P_f+\sum_ig_i^B\phi_i^2-\sum_ig_i^T\phi_i(V-\phi_i).
\]

The total heat \(P\) includes the electrode faces:

\[
P=\sum_{\rm int}P_f+\sum_ig_i^B\phi_i^2+\sum_ig_i^T(V-\phi_i)^2 .
\]

Subtracting the first equation from the second leaves

\[
P-\sum_i\phi_ir_i=\sum_ig_i^T(V-\phi_i)\,[(V-\phi_i)+\phi_i]=IV,
\]

where \(I=\sum_ig_i^T(V-\phi_i)\) is the current entering at the top. Hence

\[
\boxed{P-IV=\sum_i\phi_ir_i}
\]

When the cell balances are solved, the heat equals \(IV\) on any mesh and for any positive conductivities. The proof needs one conductance per face, shared by both cells, and the same conductances in the heat as in the solve. If \(\sigma\) is updated between the two, the old potentials leave a residual in the new network and the defect returns. With several electrodes the same algebra gives \(\sum_mV_mI_m\). Displacement currents or current sources inside the film would add terms.

**Unfinished solves.** Collect the cell balances as \(r=A\phi-b\), with \(A\) symmetric and \(b_i=g_i^TV\). Expanding the squares in \(P\) gives

\[
P=\phi^{\mathsf T}A\phi-2b^{\mathsf T}\phi+V^2\sum_ig_i^T .
\]

Let \(\phi=\phi^*+\delta\), where \(A\phi^*=b\). The terms linear in \(\delta\) are \(2\delta^{\mathsf T}(A\phi^*-b)=0\), so

\[
P-P^*=\delta^{\mathsf T}A\delta\ge0,\qquad I-I^*=-\sum_ig_i^T\delta_i .
\]

The heat is wrong at second order in the potential error and the terminal current at first order. The defect \(P-IV\) can therefore reveal an unfinished solve at first order. A zero defect does not prove convergence, however. Setting \(\phi=0\) in every cell also gives \(P=IV\). In exact arithmetic, conjugate gradients started from zero keep \(\sum_i\phi_ir_i=0\) at every iteration, because \(\phi\) is a sum of the earlier search directions and the residual is orthogonal to all of them. Rounding destroys this orthogonality after some tens of iterations, sooner when the conductivities differ strongly, but a small defect still proves nothing. The residuals \(r_i\) themselves must be checked. As an example, random errors of standard deviation 0.01 V were added to the solved potentials of the film at 1 V, with a plug of \(10^3\) S/m. The heat then exceeds \(IV\) by \(1.764030\times10^{-4}\) W, and \(\sum\phi_ir_i\) has the same value to all these digits.

**Rounding.** Potentials stored with relative precision \(\varepsilon\approx10^{-16}\) leave residuals of order \(\varepsilon G_fV\), largest between good conductors. Relative to \(IV\), the defect can thus grow as \(\varepsilon\) times the ratio of the largest face conductance to that of the device. With a sparse direct solver, \(|P/IV-1|\) is \(2\times10^{-14}\) for equal cap and plug conductivities, \(3\times10^{-11}\) at a ratio of \(10^4\) and \(2\times10^{-10}\) at \(10^6\). The estimate gives \(6\times10^{-16}\), \(3\times10^{-12}\) and \(2.5\times10^{-11}\). It follows the trend but is 10 to 35 times too low, and the actual values depend on the solver.

## Conservation is not accuracy

The proof did not use the formula for \(G_f\). A poor face conductance gives a heat that matches the terminal power of the wrong circuit. Suppose the arithmetic mean of \(\sigma_1\) and \(\sigma_2\) is used at a planar interface with cell height \(h\). The resistance missing per unit area is

\[
\frac h2\left(\frac1{\sigma_1}+\frac1{\sigma_2}\right)-\frac{2h}{\sigma_1+\sigma_2}
=\frac{h(\sigma_1-\sigma_2)^2}{2\sigma_1\sigma_2(\sigma_1+\sigma_2)} .
\]

For \(\sigma_1\gg\sigma_2\) this tends to \(h/(2\sigma_2)\). Two such interfaces around a poor layer of thickness \(L_2\) remove a fraction \(h/L_2\) of its resistance, or 5% for 1 nm cells and a 20 nm layer, while heat and \(IV\) still agree.

The identity is also silent about which cell receives the heat. The half cells dissipate \(I_f^2R_a\) and \(I_f^2R_b\), and \(P_f=I_f^2(R_a+R_b)\), so the shares are

\[
\frac{R_a}{R_a+R_b},\qquad\frac{R_b}{R_a+R_b}.
\]

In a planar stack these give each layer its correct heat. Equal shares do not. At current density \(J\), a good layer of thickness \(L_1\) should receive \(J^2L_1/\sigma_1\) per unit area. From one interface face it should get \(J^2h/(2\sigma_1)\), but equal division gives it \(J^2(h/4)(1/\sigma_1+1/\sigma_2)\). With \(\rho=\sigma_1/\sigma_2\), the surplus is \(J^2h(\rho-1)/(4\sigma_1)\), and the layer's heat is multiplied by

\[
1+\frac{(\rho-1)h}{4L_1}.
\]

For \(\rho=100\), \(h=1\) nm and \(L_1=6\) nm this is \(1+99/24=5.125\). The temperature suffers less than this factor suggests. The surplus, about \(J^2h/(4\sigma_2)\), is displaced by about one cell, which changes the temperature by roughly \(J^2h^2/(4\sigma_2k)\), where \(k\) is the thermal conductivity. That is second order in \(h\). If a thermal contact resistance lies on the interface, the surplus must cross it and the error becomes first order.

## Why central differences create heat

Take the same planar stack with uniform cells. The potential step between neighbouring cell centres is \(Jh/\sigma_1\) inside the good layer and \((Jh/2)(1/\sigma_1+1/\sigma_2)\) across the interface. In the last good cell the central difference averages these two steps:

\[
E=\frac1{2h}\left[\frac{Jh}{\sigma_1}+\frac{Jh}{2}\left(\frac1{\sigma_1}+\frac1{\sigma_2}\right)\right]
=\frac J{\sigma_1}\,\frac{3+\rho}4 .
\]

The true field there is \(J/\sigma_1\). A field belonging to the poor conductor has been multiplied by the conductivity of the good one, and the cell's heat is too large by \([(3+\rho)/4]^2\). On the other side, exchanging the roles of the layers gives the factor \([(3+1/\rho)/4]^2\), a deficit. For a poor layer \(L_2\) between two good layers \(L_1\), the relative error of the total is

\[
\frac{2h\left\{\left(\frac{3+\rho}4\right)^2-1+\rho\left[\left(\frac{3+1/\rho}4\right)^2-1\right]\right\}}{2L_1+\rho L_2}
\;\longrightarrow\;\frac{\rho h}{8L_2}\quad(\rho\to\infty).
\]

With \(\rho=100\), \(h=1\), \(L_1=6\) and \(L_2=20\) nm, the braces hold \(662.06-43.37=618.69\), the denominator is 2012 nm, and the error is \(1237.4/2012=0.615\). It falls in proportion to \(h\), so an error of 1% needs \(h\approx0.016\) nm, less than an atomic spacing.

For the filament at \(\rho=10^4\), the planar limit predicts an excess of 62 times \(IV\), against the computed 77. About 55 of the 77 comes from axial differences at the plug ends, less than 62 because some 12% of the current bypasses the plug. About 22 comes from the side walls of the caps, where radial differences pick up the field in the oxide. At \(\rho=10^6\) the planar limit predicts 6250, but the computed factor is only 648. Most of the current then bypasses the plug. The plug conductance is \(0.1\times\pi(10\,\text{nm})^2/(20\,\text{nm})\approx1.6\times10^{-9}\) S, while the whole film area at the oxide conductivity gives about \(2.2\times10^{-8}\) S. The false heat in the filament is therefore compared with a terminal power that belongs mainly to the oxide.

## The heat equation on the same faces

Let \(\theta=T-T_0\), with electrodes at \(T_0=300\) K, and let \(C\) be the heat capacity per volume. The equation \(C\,\partial_t\theta=\nabla\cdot(k\nabla\theta)+q\) uses the same half-cell rule with \(k\) in place of \(\sigma\). At an electrode the thermal contact conductance \(h_c\) adds \(1/(h_cA)\) to the half-cell resistance. Summing the steady cell balances cancels all interior heat flows, and the heat leaving through the electrodes equals the total source, hence \(IV\).

The size of the mesh error can be read from a case with a series solution. Set \(h_c=\infty\) and heat a column \(r<a=10\) nm uniformly at rate \(q\), with \(k_1=30\) inside and \(k_2=3\) W/(m K) outside. Write \(\theta=\sum f_n(r)\sin\kappa z\), with \(\kappa=n\pi/L\), odd \(n\) and \(L=32\) nm. The constant source has sine coefficients \(4q/(n\pi)\), so inside

\[
f_n''+\frac{f_n'}r-\kappa^2f_n=-\frac{4q}{n\pi k_1},\qquad
f_n=p+\alpha I_0(\kappa r),\quad p=\frac{4q}{n\pi k_1\kappa^2}.
\]

Outside, the decaying solution is \(f_n=\beta K_0(\kappa r)\). Continuity of temperature and heat flow at \(a\) requires

\[
p+\alpha I_0=\beta K_0,\qquad k_1\alpha I_1=-k_2\beta K_1 ,
\]

with all functions taken at \(\kappa a\). The second condition gives \(\alpha=-(k_2/k_1)\beta K_1/I_1\), and the first then gives

\[
\beta=\frac p{K_0+(k_2/k_1)K_1I_0/I_1}.
\]

For a column of \(10^5\) S/m under 0.1 V, \(q=\sigma(V/L)^2=9.8\times10^{17}\) W/m³. One hundred terms give 3.324 K in the mid-height cell next to the axis and 0.959 K at \(r=19.35\) nm. The finite-volume values with 1 nm cell height are 3.330 K and 0.957 K, a difference of about 0.2% in each.

## Coupling and the switching threshold

Let the plug have a thermally activated conductivity,

\[
\sigma(T)=\sigma_0\exp\left[\frac{E_a}{k_B}\left(\frac1{T_0}-\frac1T\right)\right],
\]

with \(\sigma_0=10^3\) S/m and \(E_a=0.30\) eV. At prescribed current the algorithm is as follows.

1. From the present \(T\), compute \(\sigma\) and solve the potentials for 1 V. The resulting current is numerically the conductance \(G\).
2. Set \(V=I/G\) and multiply the 1 V heat by \(V^2\).
3. Solve the steady heat equation and move \(T\) halfway to the new solution. Repeat until the proposed change is below \(10^{-5}\) K.

A model with a single temperature explains the halfway step. There \(T-T_0=R_{th}I^2/G(T)\). Near the solution, a temperature error is multiplied in one full update by \(-s\), where \(s=E_a(T-T_0)/(k_BT^2)\). A full step converges for \(s<1\). The half step multiplies the error by \((1-s)/2\) and converges for \(s<3\). The largest \(s\), reached at \(T=2T_0\), is \(E_a/(4k_BT_0)=2.90\).

The same model locates the threshold. From \(V^2=(T-T_0)/[R_{th}G(T)]\),

\[
\frac{d\ln V^2}{dT}=\frac1{T-T_0}-\frac{E_a}{k_BT^2},
\]

which first vanishes at \(s=1\), or \(T=332\) K here. Above this temperature a steady state needs less voltage, up to a second root of \(s=1\) near 3150 K, far outside the range considered here.

For the full film, \(k=3\) W/(m K) in oxide and plug and 4 in the caps, \(h_c=10^8\) W/(m² K) and \(C=3\times10^6\) J/(m³ K). The mesh has 36 by 32 cells, 1 nm high, with radial widths of 1 nm near the filament and larger ones outside.

| \(I\) (µA) | \(V\) (V) | peak \(T\) (K) |
|---|---|---|
| 10 | 0.429 | 314 |
| 20 | 0.514 | 333 |
| 30 | 0.515 | 350 |
| 80 | 0.424 | 409 |
| 160 | 0.344 | 470 |

A one-dimensional search finds the maximum at 0.519 V and 24.7 µA, with a peak temperature of 341 K. This exceeds 332 K, as is plausible for the hottest point of a non-uniform plug. The terminal power is \(0.5188\times24.69=12.81\) µW; the summed face heat and the heat leaving the film both equal it to the seven digits computed. The plug receives 98.1% of the heat, the caps 1.8% and the oxide 0.05%.

With the current held at 24.69 µA, cells 2, 1 and 0.5 nm high, with the radial widths halved each time as well, give 0.5154, 0.5188 and 0.5197 V. The changes, 3.4 and 0.9 mV, shrink about fourfold, as for a second-order error. Central differences applied to these same solutions give 1.62, 1.34 and 1.18 times \(IV\), an excess that roughly halves with \(h\).

## Switching in time

At fixed voltage each implicit step solves

\[
C_i\frac{\theta_i^{n+1}-\theta_i^n}{\Delta t}+(K\theta^{n+1})_i=Q_i ,
\]

where \(C_i\) is the heat capacity of the cell, \(K\) the matrix of thermal conductances and \(Q_i\) the Joule heat. The temperature at which \(\sigma\) is taken matters. Let a small disturbance gain heat at rate \(a\) and lose it at rate \(c\), nearly equal close to threshold. With \(\sigma\) at the old temperature,

\[
(1+c\Delta t)u^{n+1}=(1+a\Delta t)u^n,\qquad
\frac{u^{n+1}}{u^n}-1=\frac{(a-c)\Delta t}{1+c\Delta t}.
\]

The net growth is slowed by \(1+c\Delta t\), even when \((a-c)\Delta t\) is tiny. Taking \(\sigma\) at the extrapolated temperature \(2T^n-T^{n-1}\) gives, for \(u^{n+1}=xu^n\),

\[
(1+c\Delta t)x^2-(1+2a\Delta t)x+a\Delta t=0 .
\]

Inserting \(x=1+\epsilon\) and keeping leading order in \((a-c)\Delta t\) yields \(\epsilon=(a-c)\Delta t\), without the false factor.

Starting from 300 K at 0.97 of the threshold voltage, the film settles at a peak of 327 K. At 1.03 it runs away and passes 500 K after 2.78 ns with steps of 0.025 ns, or 2.76 ns with half that step. In the finer run the source supplies 41.74 fJ, of which 15.72 fJ is stored and 26.02 fJ has left.

## Relation to real titania devices

The parameters are chosen to give a clear threshold and do not describe a measured TiO2 film. In particular, \(10^3\) S/m at 300 K with 0.30 eV implies a prefactor \(\sigma_0e^{E_a/(k_BT_0)}=1.1\times10^8\) S/m, more than copper conducts. A simple hopping estimate, \(e^2\nu/(d\,k_BT_0)\) with one carrier per site, hops of 0.3 to 1 nm and \(\nu=10^{13}\) to \(10^{14}\) per second, gives only about \(6\times10^4\) to \(2\times10^6\) S/m. With such prefactors, \(10^3\) S/m at 300 K would go with 0.1 to 0.2 eV, and the one-temperature model has no threshold below \(4k_BT_0=0.103\) eV. The voltages and times above therefore illustrate the method and are not predictions for a device.

Plug conductivity and filament radius vary widely between devices, and \(10^{-2}\) S/m is high for well-oxidized TiO2, though the oxide hardly heats here. Of the effects varied, thermal contact matters most: with perfect contact and the same current, the voltage rises from 0.519 to 0.673 V, and the threshold itself moves to about 0.69 V near 33 µA.

The largest field on the axis is 0.29 MV/cm. For hops of \(d=1\) nm it raises the conductivity by \(\sinh x/x=1.04\), with \(x=eEd/(2k_BT)\), which lowers the threshold by about 2% in the one-temperature model. Isolated charged donors would be a different case. With relative permittivity 40, their barrier would fall by 2.2 \(k_BT\), raising the conductivity about ninefold and lowering the threshold strongly. The barrier top would lie 1.1 nm from the donor, beyond a neighbour at 1 nm, so that picture does not suit the dense donors assumed here.

With a Seebeck difference of 100 µV/K at the plug ends, Peltier heat shifts the ohmic voltage by less than 0.1 mV at fixed current. Heat added at one end and removed at the other has no first-order effect, by symmetry. At second order an exactly balanced pair would raise the voltage by about 0.2 mV, and the small net heat, which arises because the heated end is hotter, cancels most of this. The remainder depends on where the heat is placed: 0.06 mV in the first plug cells, about 0.01 mV on the interface faces. The thermoelectric voltage itself is not included in this figure and is larger: the Peltier heat makes the two interfaces differ by about 4.8 K, which at 0.1 mV per kelvin gives about 0.5 mV. Electrode heating is about 1.6 K, for half the power entering a metal of 50 W/(m K) through a spot of radius 20 nm.

Vacancy motion sets the limit of the fixed filament shape. With a 1.0 eV barrier and \(10^{13}\) attempts per second, one hop takes about 60 s at 341 K and 1 ms at 500 K, far longer than the nanosecond runaway up to that temperature. The runaway does not stop there by itself. At fixed voltage with no current limit, the peak in the model passes 1000 K less than 0.1 ns after 500 K and soon exceeds 2000 K, where a hop takes well under a nanosecond and the fixed filament is no longer a valid assumption. The model therefore describes volatile thermal switching only when the circuit limits the current; at 160 µA, for example, the steady peak is 470 K. Even then, a film kept hot for milliseconds, or one with lower barriers, can change its filament, and non-volatile memory depends on such changes.
